# Extracting Quantum Capacitance in Series with an Oxide, and Its Error: a program that tests the result

```python
# Result under test: for an oxide (c_ox) in series with a channel (c_q),
#   c_q = c*c_ox/(c_ox - c), and a small relative error in the total c
#   is multiplied by c_q/c = 1 + c_q/c_ox when c_ox is held fixed.
# Capacitances are per area, in uF/cm2 unless a name ends in _au.
# Atomic units: e = hbar = electron mass = 1, vacuum permittivity = 1/(4 pi).
# The program also sizes effects absent from the two-capacitor model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
bohr_cm = bohr_m * 100
nm = 1e-9 / bohr_m
cap_unit = const.e / (hartree_ev * bohr_m**2) * 100  # uF/cm2 per atomic unit
kt = const.k * 300 / const.e / hartree_ev


def series(a, b):
    return a * b / (a + b)


def extract(c_total, c_oxide):
    return c_total * c_oxide / (c_oxide - c_total)


def invert_numerically(c_total, c_oxide):
    return brentq(lambda q: series(q, c_oxide) - c_total, 1e-3, 1e5, xtol=1e-11)


# Inputs
c_q, c_ox = 25.0, 3.45
m_t, m_l, valleys = 0.19, 0.916, 2
eps_sio2, eps_highk, eps_si = 3.9, 20.0, 11.7
eot_nm, film_nm, density_cm2 = 1.0, 3.0, 1e13
density = density_cm2 * bohr_cm**2

# Density of states: explicit count of plane waves in a periodic square box
dos = valleys * m_t / np.pi
box = 4000 * nm
energy = 0.06 / hartree_ev
radius = np.sqrt(2 * m_t * energy) * box / (2 * np.pi)
idx = np.arange(-int(radius) - 1, int(radius) + 2)
inside = np.count_nonzero(idx[:, None]**2 + idx[None, :]**2 <= radius**2)
dos_count = 2 * valleys * inside / box**2 / energy
assert abs(dos_count / dos - 1) < 5e-3  # finite-box boundary error
c_q_si = dos * cap_unit
c_ox_eot = eps_sio2 / (4 * np.pi * eot_nm * nm) * cap_unit
c_ox_si_units = eps_sio2 * const.epsilon_0 / (eot_nm * 1e-9) * 100
assert abs(c_ox_eot / c_ox_si_units - 1) < 1e-7

# Total capacitance from its definition, charge from Fermi integrals at 300 K
c_ox_au = c_ox / cap_unit


def charge(mu):
    def occupied(e):
        return dos / (np.exp((e - mu) / kt) + 1)
    top = max(mu, 0) + 40 * kt
    return quad(occupied, 0, top, epsabs=1e-14, epsrel=1e-11, limit=200)[0]


def potential_at(v):
    return brentq(lambda mu: mu + charge(mu) / c_ox_au - v,
                  -20 * kt, v, xtol=1e-14)


v_gate, dv = 0.5 / hartree_ev, 1e-4
n_up, n_down = (charge(potential_at(v_gate + s * dv)) for s in (1, -1))
c_defined = (n_up - n_down) / (2 * dv) * cap_unit
mu_mid = potential_at(v_gate)
c_q_thermal = c_q_si / (1 + np.exp(-mu_mid / kt))
c_q_recovered = extract(c_defined, c_ox)
assert abs(c_q_recovered / c_q_thermal - 1) < 1e-3

# Error amplification, using numerical inversion of the series law
c = series(c_q, c_ox)
gain = c_q / c
assert abs(invert_numerically(c, c_ox) / extract(c, c_ox) - 1) < 1e-8
step = 1e-4
slope_c = (invert_numerically(c * (1 + step), c_ox)
           - invert_numerically(c * (1 - step), c_ox)) / (2 * step * c_q)
slope_ox = (invert_numerically(c, c_ox * (1 + step))
            - invert_numerically(c, c_ox * (1 - step))) / (2 * step * c_q)
assert abs(slope_c / (1 + c_q / c_ox) - 1) < 1e-5
assert abs(slope_ox / (-c_q / c_ox) - 1) < 1e-5
shift = {}
for x in (0.01, -0.01):
    shift[x] = invert_numerically(c * (1 + x), c_ox) / c_q - 1
    assert abs(shift[x] - ((1 + x) / (1 - x * c_q / c_ox) - 1)) < 1e-8
shift_ox = {x: invert_numerically(c, c_ox * (1 + x)) / c_q - 1
            for x in (0.01, -0.01)}
common = invert_numerically(1.01 * c, 1.01 * c_ox) / c_q - 1
assert abs(common - 0.01) < 1e-8
limit = c_ox / c_q
assert extract(c * (1 + 0.999 * limit), c_ox) > 100 * c_q
assert extract(c * (1 + 1.001 * limit), c_ox) < 0
rng = np.random.default_rng(4)
noise = 1e-3 * rng.standard_normal((2, 200000))
spread = np.std(extract(c * (1 + noise[0]), c_ox * (1 + noise[1]))) / c_q
both_gain = np.hypot(gain, c_q / c_ox)
assert abs(spread / (1e-3 * both_gain) - 1) < 0.01  # sampling error 0.2 %

# Finite channel thickness: self-consistent hard-wall film, zero back field
length = film_nm * nm
z = np.linspace(0, length, 402)
h = z[1] - z[0]


def levels(v, mass, count):
    diagonal = 1 / (mass * h**2) + v[1:-1]
    off = np.full(len(z) - 3, -0.5 / (mass * h**2))
    return eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(0, count - 1))


def film(n):
    v = np.zeros_like(z)
    for _ in range(400):
        e, psi = levels(v, m_l, 1)
        rho = np.zeros_like(z)
        rho[1:-1] = psi[:, 0]**2 / h
        below = cumulative_trapezoid(rho, z, initial=0)
        field = 4 * np.pi * n / eps_si * (1 - below)
        new = cumulative_trapezoid(field, z, initial=0)
        change = np.max(np.abs(new - v))
        if change < 1e-10:
            return e[0], v
        v = 0.5 * (v + new)
    raise RuntimeError("film potential did not converge")


small = 1e-6
edge_slope = (film(small)[0] - film(-small)[0]) / (2 * small)
distance = length * (1 / 3 + 5 / (8 * np.pi**2))
assert abs(edge_slope / (4 * np.pi * distance / eps_si) - 1) < 2e-3
c_shape_low = cap_unit / edge_slope
dn = 0.01 * density
edge_slope_n = (film(density + dn)[0] - film(density - dn)[0]) / (2 * dn)
c_shape = cap_unit / edge_slope_n
c_film = series(c, c_shape)
c_apparent = extract(c_film, c_ox)
corrected = [1 / (1 / (c_film * (1 + s * step)) - 1 / c_ox - 1 / c_shape)
             for s in (1, -1)]
gain_film = (corrected[0] - corrected[1]) / (2 * step * c_q)
assert abs(gain_film / (c_q / c_film) - 1) < 1e-4

# Temperature, higher subbands and anisotropic masses in the frozen potential
v_film = film(density)[1]
e_two = levels(v_film, m_l, 3)[0]
e_four = levels(v_film, m_t, 2)[0]
energies = np.concatenate([e_two, e_four])
weights = np.array([dos] * 3 + [4 * np.sqrt(m_t * m_l) / np.pi] * 2)
fermi_zero = density / dos
assert min(e_two[1], e_four[0]) - e_two[0] > fermi_zero


def thermal_capacitance(e, d):
    def excess(mu):
        return np.sum(d * kt * np.logaddexp(0, (mu - e) / kt)) - density
    mu = brentq(excess, e[0] - 20 * kt, e[0] + 0.5, xtol=1e-14)
    return np.sum(d / (1 + np.exp((e - mu) / kt))) * cap_unit


c_q_one = thermal_capacitance(energies[:1], weights[:1])
c_q_all = thermal_capacitance(energies, weights)

# Interface traps, leakage with series resistance, and insulator field
trap_density = 1e12  # per eV per cm2
c_trap = const.e * trap_density * 1e6
trap_shift = extract(series(c_q + c_trap, c_ox), c_ox) / c_q - 1
leak, resistance, frequency = 1.0, 1e-4, 1e6  # S/cm2, ohm cm2, Hz
omega = 2 * np.pi * frequency
admittance = 1 / (resistance + 1 / (leak + 1j * omega * c * 1e-6))
c_seen = admittance.imag / omega * 1e6
leak_shift = extract(c_seen, c_ox) / c_q - 1
charge_uc = const.e * density_cm2 * 1e6
field_mv = const.e * density_cm2 * 1e4 / (eps_highk * const.epsilon_0) / 1e8
breakdown_mv = 4.0  # rough size for a high-k oxide


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


cap = "uF/cm2"
show("input quantum capacitance", c_q, cap)
show("input oxide capacitance", c_ox, cap)
show("quantum capacitance as density of states",
     c_q * 1e-6 / const.e, "1/(eV cm2)")
show("silicon in-plane mass, rough", m_t, "electron masses")
show("silicon out-of-plane mass, rough", m_l, "electron masses")
show("silicon lowest-valley C_q at 0 K", c_q_si, cap)
show("state count / density-of-states formula", dos_count / dos, "", 5)
show("oxide capacitance at 1 nm EOT", c_ox_eot, cap)
show("300 K test: total C from definition", c_defined, cap, 5)
show("300 K test: C_q extracted", c_q_recovered, cap, 5)
show("300 K test: C_q from Fermi formula", c_q_thermal, cap, 5)
show("total capacitance", c, cap, 5)
show("difference C_ox - C", c_ox - c, cap)
show("C_q from total rounded to 2 decimals", extract(round(c, 2), c_ox), cap)
show("error multiplier for C", gain)
show("error multiplier for C, numerical", slope_c)
show("error multiplier for C_ox, numerical", slope_ox)
show("C_q after +1 % in C", c_q * (1 + shift[0.01]), cap)
show("C_q after -1 % in C", c_q * (1 + shift[-0.01]), cap)
show("C_q change for +1 % in C", 100 * shift[0.01], "%", 3)
show("C_q change for -1 % in C", 100 * shift[-0.01], "%", 3)
show("C_q change for +1 % in C_ox", 100 * shift_ox[0.01], "%", 3)
show("C_q change for -1 % in C_ox", 100 * shift_ox[-0.01], "%", 3)
show("C_q change for +1 % in both", 100 * common, "%", 3)
show("multiplier for small equal independent errors", both_gain)
show("same multiplier from random errors", spread / 1e-3)
show("error in C at which extraction diverges", 100 * limit, "%", 3)
show("error in C allowed for 1 % in C_q", 1 / gain, "%", 3)
show("sheet density", density_cm2, "1/cm2")
show("sheet charge", charge_uc, "uC/cm2", 3)
show("film thickness", film_nm, "nm")
show("silicon relative permittivity, rough", eps_si)
show("low-density effective distance d", distance / nm, "nm", 3)
show("shape capacitance, low density", c_shape_low, cap, 3)
show("shape capacitance at sheet density", c_shape, cap, 3)
show("total capacitance with shape term", c_film, cap, 3)
show("two-element result with shape term", c_apparent, cap, 3)
show("C multiplier after shape correction", gain_film, "", 3)
show("Fermi energy at 0 K", fermi_zero * hartree_ev, "eV", 3)
show("gap to second subband", (e_two[1] - e_two[0]) * hartree_ev, "eV", 3)
show("gap to fourfold valleys", (e_four[0] - e_two[0]) * hartree_ev, "eV", 3)
show("C_q at 300 K, one subband", c_q_one, cap, 3)
show("C_q at 300 K, five subbands", c_q_all, cap, 3)
show("trap density, rough", trap_density, "1/(eV cm2)")
show("trap capacitance", c_trap, cap, 3)
show("C_q change from traps, zero-thickness sheet", 100 * trap_shift, "%", 2)
show("leakage conductance, rough", leak, "S/cm2")
show("series resistance times area, rough", resistance, "ohm cm2")
show("measuring frequency", frequency, "Hz")
show("C_q change from leakage and resistance", 100 * leak_shift, "%", 2)
show("high-k relative permittivity, rough", eps_highk)
show("high-k thickness", eot_nm * eps_highk / eps_sio2, "nm", 3)
show("high-k field", field_mv, "MV/cm", 2)
show("high-k breakdown field, rough", breakdown_mv, "MV/cm", 1)
assert field_mv < breakdown_mv
print("all tests passed")
```

Running it gives:

```
input quantum capacitance: 25 uF/cm2
input oxide capacitance: 3.45 uF/cm2
quantum capacitance as density of states: 1.56e+14 1/(eV cm2)
silicon in-plane mass, rough: 0.19 electron masses
silicon out-of-plane mass, rough: 0.916 electron masses
silicon lowest-valley C_q at 0 K: 25.43 uF/cm2
state count / density-of-states formula: 1.0001
oxide capacitance at 1 nm EOT: 3.453 uF/cm2
300 K test: total C from definition: 2.999 uF/cm2
300 K test: C_q extracted: 22.94 uF/cm2
300 K test: C_q from Fermi formula: 22.94 uF/cm2
total capacitance: 3.0316 uF/cm2
difference C_ox - C: 0.4184 uF/cm2
C_q from total rounded to 2 decimals: 24.89 uF/cm2
error multiplier for C: 8.246
error multiplier for C, numerical: 8.246
error multiplier for C_ox, numerical: -7.246
C_q after +1 % in C: 27.22 uF/cm2
C_q after -1 % in C: 23.08 uF/cm2
C_q change for +1 % in C: 8.89 %
C_q change for -1 % in C: -7.69 %
C_q change for +1 % in C_ox: -6.69 %
C_q change for -1 % in C_ox: 7.9 %
C_q change for +1 % in both: 1 %
multiplier for small equal independent errors: 10.98
same multiplier from random errors: 10.99
error in C at which extraction diverges: 13.8 %
error in C allowed for 1 % in C_q: 0.121 %
sheet density: 1e+13 1/cm2
sheet charge: 1.6 uC/cm2
film thickness: 3 nm
silicon relative permittivity, rough: 11.7
low-density effective distance d: 1.19 nm
shape capacitance, low density: 8.71 uF/cm2
shape capacitance at sheet density: 12.4 uF/cm2
total capacitance with shape term: 2.43 uF/cm2
two-element result with shape term: 8.27 uF/cm2
C multiplier after shape correction: 10.3
Fermi energy at 0 K: 0.063 eV
gap to second subband: 0.133 eV
gap to fourfold valleys: 0.181 eV
C_q at 300 K, one subband: 23.2 uF/cm2
C_q at 300 K, five subbands: 25.3 uF/cm2
trap density, rough: 1e+12 1/(eV cm2)
trap capacitance: 0.16 uF/cm2
C_q change from traps, zero-thickness sheet: 0.64 %
leakage conductance, rough: 1 S/cm2
series resistance times area, rough: 0.0001 ohm cm2
measuring frequency: 1e+06 Hz
C_q change from leakage and resistance: -0.17 %
high-k relative permittivity, rough: 20
high-k thickness: 5.13 nm
high-k field: 0.9 MV/cm
high-k breakdown field, rough: 4 MV/cm
all tests passed
```
